**Low-energy addition weight of a hole-doped Hubbard cluster**

For $N_h$ holes at large repulsion $U$, the electron-addition weight below the Hubbard gap is $L=2N_h-2K/U+O(t^2/U^2)$, where $t$ is the hopping and $K$ the hopping energy in the space without doubly occupied sites. The program obtains pole weights by full diagonalization of small clusters. It asserts the operator identity behind the interference term on a random state, and the slope of $L$ in $t/U$ for one hole, two holes and a state with $K>0$. It also asserts the closed form for the dimer, the slope on a six-site ladder within 5%, and a fall of the high-energy removal weight by more than a factor of 10 when $U/t$ doubles from 40 to 80. A band insulator and a rigid antiferromagnet with one hole are asserted to give $L=1$. For a six-site chain with one hole, $t=0.10$ eV and $U=1.0$ eV, the output shows $L=2.450$, against 2.360 to first order. Neighbour repulsion, second-neighbour hopping and a temperature of 300 K each change $L$ by less than 0.04.

## Check in Python

```python
"""Low-energy electron-addition weight of a hole-doped Hubbard insulator.

Result under test, for N_h holes in a one-band cluster with U >> t:
    L = 2*N_h - 2*K/U + O(t^2/U^2)
L   : addition weight (all sites, both spins) into states below the Hubbard gap
K   : hopping energy within the space without doubly occupied sites
t, U: hopping amplitude (matrix element -t) and on-site repulsion
V   : nearest-neighbour repulsion along a chain, used only to size its effect
A band insulator with N_h holes must instead give L = N_h.
Pole weights come from full diagonalization of small clusters.
"""
from functools import lru_cache
import numpy as np
from scipy import constants


@lru_cache(None)
def sector(n, count):
    return tuple(c for c in range(2**n) if bin(c).count("1") == count)


@lru_cache(None)
def creator(n, count, site):
    """Creation matrix of one spin species from count to count+1 particles."""
    source, target = sector(n, count), sector(n, count + 1)
    row = {c: k for k, c in enumerate(target)}
    matrix = np.zeros((len(target), len(source)))
    for col, c in enumerate(source):
        if not (c >> site) & 1:
            below = bin(c & ((1 << site) - 1)).count("1")
            matrix[row[c | (1 << site)], col] = (-1) ** below
    return matrix


def one_body(hop, count):
    n = len(hop)
    size = len(sector(n, count))
    result = np.zeros((size, size))
    if count > 0:
        for i in range(n):
            for j in range(n):
                if hop[i, j] != 0:
                    result += hop[i, j] * (creator(n, count - 1, i)
                                           @ creator(n, count - 1, j).T)
    return result


def hamiltonian(model, numbers):
    """Return the matrix and the number of doubly occupied sites per state."""
    hop_up, hop_down, U, V = model
    n = len(hop_up)
    occ = [np.array([[(c >> i) & 1 for i in range(n)]
                     for c in sector(n, k)], float) for k in numbers]
    double = (occ[0] @ occ[1].T).ravel()
    density = occ[0][:, None, :] + occ[1][None, :, :]
    neighbour = (density[:, :, 1:] * density[:, :, :-1]).sum(axis=2).ravel()
    matrix = np.kron(one_body(hop_up, numbers[0]), np.eye(len(occ[1])))
    matrix += np.kron(np.eye(len(occ[0])), one_body(hop_down, numbers[1]))
    matrix += np.diag(U * double + V * neighbour)
    return matrix, double


def eigensystem(model, numbers):
    matrix, double = hamiltonian(model, numbers)
    energy, vectors = np.linalg.eigh(matrix)
    return energy, vectors, int(np.sum(double < 0.5))


def act(states, n, numbers, spin, site, change):
    """Add (change=+1) or remove (change=-1) one electron; states in columns."""
    cube = states.reshape(len(sector(n, numbers[0])),
                          len(sector(n, numbers[1])), -1)
    if change > 0:
        op = creator(n, numbers[spin], site)
    else:
        op = creator(n, numbers[spin] - 1, site).T
    moved = np.tensordot(op, cube, axes=(1, spin))
    if spin == 1:
        moved = moved.transpose(1, 0, 2)
    return moved.reshape(-1, cube.shape[2])


def poles(model, numbers, states, change=1):
    """For each spin: final energies, weights per state, size of low manifold."""
    n = len(model[0])
    result = []
    for spin in (0, 1):
        final = list(numbers)
        final[spin] += change
        if not 0 <= final[spin] <= n:
            continue
        energy, vectors, n_low = eigensystem(model, final)
        weight = 0.0
        for site in range(n):
            moved = act(states, n, numbers, spin, site, change)
            weight = weight + (vectors.T @ moved) ** 2
        result.append((energy, weight, n_low))
    return result


def low_and_total(model, numbers, states, change=1):
    """Weight in the lower manifold and total weight, for each given state."""
    low, total = 0.0, 0.0
    for energy, weight, n_low in poles(model, numbers, states, change):
        if 0 < n_low < len(energy):
            assert energy[n_low] - energy[n_low - 1] > 0.1 * model[2]
        low = low + weight[:n_low].sum(axis=0)
        total = total + weight.sum(axis=0)
    return low, total


def weight_below(model, numbers, cut):
    """Ground-state addition weight at addition energies below cut."""
    energy0, vectors, _ = eigensystem(model, numbers)
    return sum(weight[energy - energy0[0] < cut].sum()
               for energy, weight, _ in poles(model, numbers, vectors[:, :1]))


def chain(n, t, t2=0.0):
    return (-t * (np.eye(n, k=1) + np.eye(n, k=-1))
            - t2 * (np.eye(n, k=2) + np.eye(n, k=-2)))


def hubbard(hop, U, V=0.0):
    return (hop, hop, U, V)


def state_weight(model, numbers, top=False):
    """Low addition weight of the lowest or highest state of the low manifold."""
    _, vectors, n_low = eigensystem(model, numbers)
    index = n_low - 1 if top else 0
    return low_and_total(model, numbers, vectors[:, index:index + 1])[0][0]


N = 6
unit_chain = chain(N, 1.0)

# Operator identity behind the interference term, on a random state.
rng = np.random.default_rng(3)
numbers = (3, 2)
kinetic, double = hamiltonian(hubbard(unit_chain, 0.0), numbers)
phi = rng.normal(size=len(double)) * (double < 0.5)
phi /= np.linalg.norm(phi)
cross = 0.0
for spin in (0, 1):
    final = list(numbers)
    final[spin] += 1
    hopping, final_double = hamiltonian(hubbard(unit_chain, 0.0), final)
    empty, single = final_double < 0.5, np.abs(final_double - 1) < 0.5
    for site in range(N):
        added = act(phi[:, None], N, numbers, spin, site, 1)[:, 0]
        cross += (added * empty) @ hopping @ (added * single)
random_kinetic = phi @ kinetic @ phi
assert abs(random_kinetic) > 1e-3
assert abs(cross - random_kinetic) < 1e-10

# Slope of L in t/U, extrapolated to t/U = 0, against free spinless charges.
slopes = []
for numbers, holes, top in (((3, 2), 1, False), ((2, 2), 2, False),
                            ((3, 2), 1, True)):
    s1, s2 = [(state_weight(hubbard(unit_chain, U), numbers, top)
               - 2 * holes) * U for U in (200.0, 400.0)]
    measured = 2 * s2 - s1
    orbital = np.linalg.eigvalsh(unit_chain)
    charge_energy = orbital[:N - holes].sum() * (-1 if top else 1)
    closed = -2 * np.cos(np.pi * np.arange(1, holes + 1) / (N + 1)).sum()
    assert abs(abs(charge_energy) - abs(closed)) < 1e-10
    assert abs(measured + 2 * charge_energy) < 1e-2
    slopes.append((measured, -2 * charge_energy))

# The same law on a two-leg ladder, with K taken from the state itself.
leg = chain(3, 1.0)
ladder = np.kron(np.eye(2), leg) + np.kron(chain(2, 1.0), np.eye(3))
U_ladder = 400.0
ladder_model = hubbard(ladder, U_ladder)
_, vectors, _ = eigensystem(ladder_model, (3, 2))
kinetic, double = hamiltonian(hubbard(ladder, 0.0), (3, 2))
projected = vectors[:, 0] * (double < 0.5)
K_ladder = projected @ kinetic @ projected / (projected @ projected)
ladder_slope = (state_weight(ladder_model, (3, 2)) - 2) * U_ladder
assert abs(ladder_slope + 2 * K_ladder) < 0.05 * abs(2 * K_ladder)

# Dimer with one electron: closed form at several repulsions.
for U in (4.0, 10.0, 30.0):
    dimer = state_weight(hubbard(chain(2, 1.0), U), (1, 0))
    assert abs(dimer - (2 + 2 / np.sqrt(U**2 + 16))) < 1e-10

# High-energy removal weight must fall much faster than (t/U)^2.
high_removal = []
for U in (40.0, 80.0):
    model = hubbard(unit_chain, U)
    _, vectors, _ = eigensystem(model, (3, 2))
    low, total = low_and_total(model, (3, 2), vectors[:, :1], -1)
    high_removal.append(total[0] - low[0])
removal_ratio = high_removal[0] / high_removal[1]
assert removal_ratio > 10

# Worked example, energies in eV.
t, U, V, t2, temperature = 0.10, 1.0, 0.10, 0.01, 300.0
kT = constants.k * temperature / constants.e
model = hubbard(chain(N, t), U)
energy5, vectors5, _ = eigensystem(model, (3, 2))
low, total = low_and_total(model, (3, 2), vectors5[:, :1])
L_exact, add_total = low[0], total[0]
removal_low, removal_total = [
    w[0] for w in low_and_total(model, (3, 2), vectors5[:, :1], -1)]
assert abs(add_total - (2 * N - 5)) < 1e-9
assert abs(removal_total - 5) < 1e-9
K = -2 * t * np.cos(np.pi / (N + 1))
L_first = 2 - 2 * K / U
assert abs(L_exact - L_first) < 0.5 * (L_first - 2)
assert abs(weight_below(model, (3, 2), U / 2) - L_exact) < 1e-6

low_poles, high_poles = [], []
for energy, weight, n_low in poles(model, (3, 2), vectors5[:, :1]):
    visible = weight[:, 0] > 1e-6
    omega = energy - energy5[0]
    low_poles += list(omega[:n_low][visible[:n_low]])
    high_poles += list(omega[n_low:][visible[n_low:]])
assert max(low_poles) < min(high_poles)

undoped_low = weight_below(model, (3, 3), U / 2)
undoped_all = weight_below(model, (3, 3), np.inf)
assert undoped_low < 1e-10
upper_loss = undoped_all - (add_total - L_exact)

# Band insulator and rigid antiferromagnetic mean field, one hole each.
stagger = np.diag(0.5 * U * (-1.0) ** np.arange(N))
band = (chain(N, t) + stagger, chain(N, t) + stagger, 0.0, 0.0)
magnet = (chain(N, t) + stagger, chain(N, t) - stagger, 0.0, 0.0)
L_band = weight_below(band, (3, 2), 0.0)
L_magnet = weight_below(magnet, (3, 2), 0.0)
assert abs(L_band - 1) < 1e-9 and abs(L_magnet - 1) < 1e-9

# Long chain: orbital sum against the closed form.
x = 1 / 6
n_long = 6000
levels = -2 * t * np.cos(np.pi * np.arange(1, n_long + 1) / (n_long + 1))
K_site = np.sort(levels)[:n_long - n_long // 6].sum() / n_long
bulk_gain = 4 * t / (np.pi * U) * np.sin(np.pi * x)
assert abs(-2 * K_site / U - bulk_gain) < 1e-3 * bulk_gain

# Effects left out of the model.
L_V = state_weight(hubbard(chain(N, t), U, V), (3, 2))
L_t2 = state_weight(hubbard(chain(N, t, t2), U), (3, 2))
partition, thermal = 0.0, 0.0
for numbers in ((3, 2), (4, 1), (5, 0)):  # reversed spins give equal terms
    energy, vectors, _ = eigensystem(model, numbers)
    boltzmann = np.exp(-(energy - energy5[0]) / kT)
    partition += boltzmann.sum()
    thermal += boltzmann @ low_and_total(model, numbers, vectors)[0]
L_thermal = thermal / partition

print(f"hopping t = {t:.2f} eV, repulsion U = {U:.2f} eV")
print(f"sites = {N}, holes = 1, doping x = {x:.4f}")
print(f"exchange 4t^2/U = {4*t*t/U:.3f} eV")
print("Weights below are in states per cluster")
print(f"undoped: addition below U/2 = {undoped_low:.4f}")
print(f"undoped: total addition = {undoped_all:.4f}")
print(f"doped: total removal = {removal_total:.4f}")
print(f"doped: high-energy removal = {removal_total-removal_low:.2e}")
print(f"doped: total addition = {add_total:.4f}")
print(f"doped: low addition L, diagonalized = {L_exact:.4f}")
print(f"doped: high addition = {add_total-L_exact:.4f}")
print(f"loss of upper band on doping = {upper_loss:.4f}")
print(f"hole kinetic energy K (large U) = {K:.4f} eV")
print(f"L to first order in t/U = {L_first:.4f}")
print(f"diagonalized minus first order = {L_exact-L_first:+.4f}")
print(f"band insulator, one hole: L = {L_band:.4f}")
print(f"rigid antiferromagnet, one hole: L = {L_magnet:.4f}")
print("Addition energies from the doped ground state")
print(f"low poles: {min(low_poles):.3f} to {max(low_poles):.3f} eV")
print(f"high poles start at {min(high_poles):.3f} eV")
print("Low addition weight L against U/t, one hole, six sites")
for ratio in (10.0, 20.0, 40.0, 80.0):
    value = state_weight(hubbard(unit_chain, ratio), (3, 2))
    print(f"U/t = {ratio:.0f}: L = {value:.4f},"
          f" first order = {2 + slopes[0][1]/ratio:.4f}")
print("Slope dL/d(t/U) at t/U = 0: diagonalized, formula")
for label, pair in zip(("one hole", "two holes", "one hole, K > 0"), slopes):
    print(f"{label}: {pair[0]:.4f}, {pair[1]:.4f}")
print(f"ladder, U/t = 400: (L-2)U/t = {ladder_slope:.4f}")
print(f"ladder, U/t = 400: -2K/t = {-2*K_ladder:.4f}")
dimer = state_weight(hubbard(chain(2, t), U), (1, 0))
print(f"dimer, one electron, U/t = 10: L = {dimer:.4f}")
print(f"high removal, U/t = 40: {high_removal[0]:.2e}")
print(f"high removal, U/t = 80: {high_removal[1]:.2e}")
print(f"ratio of these two = {removal_ratio:.2f}")
print("Long chain at the same x, weight per site")
print(f"2x = {2*x:.4f}, first-order gain = {bulk_gain:.4f}")
print(f"sum = {2*x+bulk_gain:.4f}, six-site L/N = {L_exact/N:.4f}")
print("Neglected effects, change of L per cluster")
print(f"neighbour repulsion {V:.2f} eV: {L_V-L_exact:+.4f}")
print(f"second-neighbour hopping {t2:.2f} eV: {L_t2-L_exact:+.4f}")
print(f"temperature {temperature:.0f} K (kT = {kT:.4f} eV):"
      f" {L_thermal-L_exact:+.4f}")
print("checks complete")
```

Printed output:

```
hopping t = 0.10 eV, repulsion U = 1.00 eV
sites = 6, holes = 1, doping x = 0.1667
exchange 4t^2/U = 0.040 eV
Weights below are in states per cluster
undoped: addition below U/2 = 0.0000
undoped: total addition = 6.0000
doped: total removal = 5.0000
doped: high-energy removal = 2.43e-04
doped: total addition = 7.0000
doped: low addition L, diagonalized = 2.4499
doped: high addition = 4.5501
loss of upper band on doping = 1.4499
hole kinetic energy K (large U) = -0.1802 eV
L to first order in t/U = 2.3604
diagonalized minus first order = +0.0895
band insulator, one hole: L = 1.0000
rigid antiferromagnet, one hole: L = 1.0000
Addition energies from the doped ground state
low poles: 0.141 to 0.274 eV
high poles start at 0.913 eV
Low addition weight L against U/t, one hole, six sites
U/t = 10: L = 2.4499, first order = 2.3604
U/t = 20: L = 2.2042, first order = 2.1802
U/t = 40: L = 2.0962, first order = 2.0901
U/t = 80: L = 2.0466, first order = 2.0450
Slope dL/d(t/U) at t/U = 0: diagonalized, formula
one hole: 3.6039, 3.6039
two holes: 6.0982, 6.0978
one hole, K > 0: -3.6041, -3.6039
ladder, U/t = 400: (L-2)U/t = 4.8533
ladder, U/t = 400: -2K/t = 4.8284
dimer, one electron, U/t = 10: L = 2.1857
high removal, U/t = 40: 1.62e-06
high removal, U/t = 80: 1.07e-07
ratio of these two = 15.15
Long chain at the same x, weight per site
2x = 0.3333, first-order gain = 0.0637
sum = 0.3970, six-site L/N = 0.4083
Neglected effects, change of L per cluster
neighbour repulsion 0.10 eV: +0.0336
second-neighbour hopping 0.01 eV: +0.0377
temperature 300 K (kT = 0.0259 eV): -0.0373
checks complete
```
